**Exclusive pairs and the field dependence of spin-dependent recombination**

The program tests the saturated signal \(\Delta R=Gdu^2/\{m[m(m+2w_0)-u^2]\}\), where \(m=d+(r_S+3r_T)/4\) and \(u=(r_S-r_T)/4\). Here \(G\) is the pair generation rate, \(r_S\) and \(r_T\) are the singlet and triplet recombination rates, \(d\) is the dissociation rate, and \(w_0=1/T_1\) is the relaxation rate between parallel and antiparallel pairs. It asserts agreement between the rate formulas and a steady-state density-matrix calculation, including finite microwave power, tilted local fields and an inhomogeneous line. It also asserts that the recombination signal vanishes without dissociation or with equal singlet and triplet rates. A four-state master equation tests the loss of signal through partner exchange and the square law in thermal polarization that remains when exchange is extremely fast. In the example, the signal in this fast-exchange limit grows 1225-fold from 10 to 350 mT, while the line-centre signal of spin a in exclusive pairs falls by 5% at fixed rates and microwave field. A separate average over random hyperfine fields, with exchange and dipolar coupling, shows that the rise in recombination that complete spin mixing would give differs by about 1% between these two fields and is much smaller near zero field.

## Verification by program

```python
"""Spin-dependent recombination of exclusive carrier pairs (Kaplan-Solomon-Mott).

Result under test: saturating the resonance of one spin raises recombination by
    dR = G d u^2 / (m (m (m + 2 w0) - u^2)),
    m = d + (rS + 3 rT)/4,   u = (rS - rT)/4,
which contains no magnetic field. Random exchange of partners reduces this signal;
in the limit of infinitely fast exchange, only one proportional to the square of
the thermal spin polarization remains.
G: pair generation rate (set to 1 per us); rS, rT: singlet and triplet
recombination rates; d: dissociation rate; w0 = 1/T1: relaxation rate between
parallel and antiparallel pairs. Times are in us, angular frequencies in rad/us.
"""
import numpy as np
from scipy import constants as const
from scipy.special import voigt_profile

# ---------- example parameters ----------
rS, rT, d, T1 = 1.0, 0.01, 0.1, 50.0
temperature = 300.0
fields = (10.0, 350.0)                 # mT
hyperfine, b1 = 0.5, 0.05              # mT, rms per component; rotating field
g_a, g_b, g_spread = 2.0055, 2.0025, 0.001
distance_nm, exchange_MHz = 3.0, 1.0
pair_fraction = 1e-3
muB = const.physical_constants["Bohr magneton"][0]
per_mT = muB / const.hbar * 1e-9       # rad/us per mT for g = 1
w0 = 1 / T1
m = d + (rS + 3 * rT) / 4
u = (rS - rT) / 4
wc = (m * m - u * u) / (2 * m)


# ---------- derived formulas ----------
def pair_number(w, half_difference=u):
    return (m + 2 * w) / (m * m - half_difference**2 + 2 * m * w)


def saturated_signal(w):
    return d * u * u / (m * (m * (m + 2 * w) - u * u))


def flip_rate(w1, detuning):
    gamma = m + 2 * w0
    return w1**2 * gamma / (2 * (gamma**2 + detuning**2))


def scrambled_signal(P):
    p = (P * (m + 1 / T1) / (m - u + 1 / T1))**2
    return d * u * p / m**2


# ---------- density matrix of the pair ----------
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one2, one4 = np.eye(2), np.eye(4)
Sa = np.array([np.kron(s, one2) / 2 for s in pauli])
Sb = np.array([np.kron(one2, s) / 2 for s in pauli])
SaSb = sum(Sa[k] @ Sb[k] for k in range(3))
singlet = one4 / 4 - SaSb


def density_matrix_steady(H, rs=rS, rt=rT, diss=d):
    """Recombination rate and pair number for a stack of Hamiltonians H."""
    H = np.asarray(H, complex).reshape(-1, 4, 4)
    K = rs * singlet + rt * (one4 - singlet)
    L0 = -0.5 * (np.kron(K, one4) + np.kron(one4, K.T)) - diss * np.eye(16)
    for S in list(Sa) + list(Sb):
        L0 = L0 + (np.kron(2 * S, (2 * S).T) - np.eye(16)) / (4 * T1)
    left = np.einsum("nij,kl->nikjl", H, one4).reshape(-1, 16, 16)
    right = np.einsum("ij,nlk->nikjl", one4, H).reshape(-1, 16, 16)
    L = L0 - 1j * (left - right)
    source = np.broadcast_to(-(one4 / 4).reshape(1, 16, 1), (len(H), 16, 1))
    rho = np.linalg.solve(L, source.astype(complex)).reshape(-1, 4, 4)
    R = np.einsum("ij,nji->n", K, rho).real
    return R, np.einsum("nii->n", rho).real


def rotating_H(w1, detuning_a, detuning_b=1e4):
    return detuning_a * Sa[2] + detuning_b * Sb[2] + w1 * (Sa[0] + Sb[0])


R_off_dm = density_matrix_steady(rotating_H(0, 0))[0][0]
assert abs(R_off_dm - (1 - d * pair_number(w0))) < 1e-5
worst_rate = 0.0
for w1, det in ((0.1, 0.0), (0.3, 0.4), (1.0, 0.0), (8.0, 10.0), (60.0, 0.0)):
    direct = density_matrix_steady(rotating_H(w1, det))[0][0] - R_off_dm
    formula = d * (pair_number(w0) - pair_number(w0 + flip_rate(w1, det)))
    worst_rate = max(worst_rate, abs(direct / formula - 1))
assert worst_rate < 2e-3
strong = density_matrix_steady(rotating_H(60.0, 0))[0][0] - R_off_dm
assert abs(strong / saturated_signal(w0) - 1) < 2e-3

# no dissociation: pair number responds, recombination rate does not
off, on = [density_matrix_steady(rotating_H(w, 0), diss=0.0) for w in (0, 20.)]
assert abs(on[0][0] - off[0][0]) < 1e-8 and off[1][0] - on[1][0] > 0.1
# equal singlet and triplet rates: no response
off, on = [density_matrix_steady(rotating_H(w, 0), rs=rT) for w in (0, 20.)]
assert abs(on[0][0] - off[0][0]) < 1e-8

# tilted local fields reduce u to u cos(theta)
for theta in np.radians([0, 40, 90, 130]):
    H = 300 * Sa[2] + 500 * (np.cos(theta) * Sb[2] + np.sin(theta) * Sb[0])
    direct = density_matrix_steady(H)[0][0]
    assert abs(direct - 1 + d * pair_number(w0, u * np.cos(theta))) < 1e-4

# ---------- four-state master equation with partner exchange ----------
states = [(1, 1), (1, -1), (-1, 1), (-1, -1)]
moments = np.array([[1, sa, sb, sa * sb] for sa, sb in states], float).T


def population_flow(n, P, W, x):
    out = np.zeros(4, n.dtype)
    total = n.sum()
    for i, (sa, sb) in enumerate(states):
        content = 0.5 if sa != sb else 0.0
        out[i] += (1 + sa * P) * (1 + sb * P) / 4
        out[i] -= (d + rS * content + rT * (1 - content)) * n[i]
        ja, jb = states.index((-sa, sb)), states.index((sa, -sb))
        for j, rate in ((ja, (1 - sa * P) / (2 * T1) + W),
                        (jb, (1 - sb * P) / (2 * T1))):
            out[i] -= rate * n[i]
            out[j] += rate * n[i]
        same_a = sum(n[k] for k in range(4) if states[k][0] == sa)
        same_b = sum(n[k] for k in range(4) if states[k][1] == sb)
        out[i] += x * (same_a * same_b / total - n[i])
    return out


def master_recombination(P, W, x):
    """Newton solution in the moments (number, two polarizations, correlation)."""
    scale = np.array([m, m + W, m, m + W + x])
    back = moments.T / 4

    def residual(y):
        return moments @ population_flow(back @ y, P, W, x) / scale
    y = np.array([1 / m, 0, 0, 0], float)
    for _ in range(12):
        J = np.empty((4, 4))
        for k in range(4):
            step = y.astype(complex)
            step[k] += 1e-30j
            J[:, k] = residual(step).imag / 1e-30
        y = y - np.linalg.solve(J, residual(y))
    assert np.max(np.abs(residual(y))) < 1e-7
    return 1 - d * y[0]


def master_signal(P, x, W=1e4):
    return master_recombination(P, W, x) - master_recombination(P, 0.0, x)


for x in (0.0, 0.05, 0.5, 5.0):
    assert abs(master_signal(0, x) / saturated_signal(w0 + x / 2) - 1) < 1e-3
fast = 1e7 * m
scr1, scr2 = master_signal(0.01, fast), master_signal(0.02, fast)
assert abs(scr1 / scrambled_signal(0.01) - 1) < 5e-3
assert abs(scr2 / scr1 - 4) < 0.04


def polarization(B):
    return np.tanh(2 * muB * B * 1e-3 / (2 * const.k * temperature))


base = master_signal(0, 0)
thermal = [master_signal(polarization(B), 0) / base - 1 for B in (175., 350.)]
assert abs(thermal[1] / thermal[0] - 4) < 0.04 and abs(thermal[1]) < 1e-3

# ---------- inhomogeneous line at the two fields ----------
w1 = 2 * per_mT * b1
gamma = m + 2 * w0
half_width = np.sqrt(gamma**2 + w1**2 * gamma / (2 * (wc + w0)))
W_peak = flip_rate(w1, 0)
peak = d * (pair_number(w0) - pair_number(w0 + W_peak))
R_off = 1 - d * pair_number(w0)
g_width = [B * g_spread / 2 for B in fields]
line_width = [np.hypot(hyperfine, s) for s in g_width]
line_signal = [peak * np.pi * half_width
               * voigt_profile(0, 2 * per_mT * s, half_width) for s in line_width]
sigma = 2 * per_mT * line_width[0]
grid = np.linspace(-5 * sigma, 5 * sigma, 2001)
R_grid = density_matrix_steady([rotating_H(w1, q) for q in grid])[0]
weight = np.exp(-grid**2 / (2 * sigma**2))
direct = np.sum(weight * (R_grid - R_off_dm)) / np.sum(weight)
assert abs(direct / line_signal[0] - 1) < 5e-3

# ---------- full static Hamiltonian, random local fields and pair axes ----------
rng = np.random.default_rng(7)
count = 4000
ha, hb = rng.normal(0, hyperfine, (2, count, 3))
axis = rng.normal(size=(count, 3))
axis /= np.linalg.norm(axis, axis=1)[:, None]
dipolar = (const.mu_0 * 4 * muB**2
           / (4 * np.pi * const.hbar * (distance_nm * 1e-9)**3)) * 1e-6
Sna = np.einsum("nk,kij->nij", axis, Sa)
Snb = np.einsum("nk,kij->nij", axis, Sb)
coupling = (2 * np.pi * exchange_MHz + dipolar) * SaSb - 3 * dipolar * (Sna @ Snb)
R_mixed = 1 - d / m
scan = (0.0, 0.5, 2.0, 10.0, 350.0)
available, error = {}, {}
for B in scan:
    Bz = np.array([0, 0, B])
    H = (g_a * per_mT * np.einsum("nk,kij->nij", ha + Bz, Sa)
         + g_b * per_mT * np.einsum("nk,kij->nij", hb + Bz, Sb) + coupling)
    values = R_mixed - density_matrix_steady(H)[0]
    available[B] = values.mean()
    error[B] = values.std() / np.sqrt(count)
assert abs(available[10.0] / available[350.0] - 1) < 0.1
assert available[0.0] < 0.8 * available[350.0]
va, vb = ha + [0, 0, 10.0], hb + [0, 0, 10.0]
cosine = np.sum(va * vb, 1) / np.linalg.norm(va, axis=1) / np.linalg.norm(vb, axis=1)
tilt = np.mean(1 - cosine**2)
assert abs(tilt / (4 * hyperfine**2 / 10.0**2) - 1) < 0.08

# ---------- printed numbers ----------
print(f"Rates rS, rT, d: {rS}, {rT}, {d} per us; T1 = {T1} us")
print(f"Temperature: {temperature} K")
print(f"Mean loss rate m: {m:.4f} per us; half difference u: {u:.4f} per us")
print(f"Loss rate antiparallel: {m+u:.4f}, parallel: {m-u:.4f} per us")
print(f"Relaxation rate w0: {w0:.4f}, scale wc: {wc:.4f} per us")
nA = (m - u + 2 * w0) / (2 * (m * m - u * u + 2 * m * w0))
print(f"Off resonance, G = 1 per us: antiparallel pairs {nA:.3f}, "
      f"parallel pairs {pair_number(w0)-nA:.3f}")
print(f"Pair number off resonance: {pair_number(w0):.3f}, saturated: {1/m:.3f}")
print(f"Recombining fraction off resonance: {R_off:.4f}, saturated: {R_mixed:.4f}")
print(f"Saturated signal dR/G: {saturated_signal(w0):.4f}")
print(f"Saturated relative signal dR/R: {saturated_signal(w0)/R_off:.4f}")
print(f"Same dR/G without relaxation: {saturated_signal(0):.4f}")
print(f"Same dR/G with T1 = {T1/5:.0f} us: {saturated_signal(5*w0):.4f}")
print(f"Partner-exchange rate that halves dR: {2*(wc+w0):.4f} per us")
print(f"Largest relative error, rate formula vs density matrix: {worst_rate:.1e}")
for B in fields:
    P = polarization(B)
    print(f"B = {B:.0f} mT: resonance {2*muB*B*1e-3/const.h/1e9:.3f} GHz, "
          f"polarization P = {P:.3e}")
    print(f"  fast partner-exchange limit dR/R: {scrambled_signal(P)/R_mixed:.3e}")
ratio = scrambled_signal(polarization(350.)) / scrambled_signal(polarization(10.))
print(f"Fast partner-exchange limit, ratio 350 mT / 10 mT: {ratio:.1f}")
print(f"Thermal correction to exclusive-pair signal, 350 mT: {thermal[1]:.2e}")
print(f"Microwave field {b1} mT: w1 = {w1:.2f} rad/us, W = {W_peak:.1f} per us")
print(f"Power-broadened half-width: {half_width/(2*per_mT):.4f} mT")
print(f"Hyperfine spread: {hyperfine} mT rms; g spread: {g_spread}")
for B, gw, lw, s in zip(fields, g_width, line_width, line_signal):
    print(f"B = {B:.0f} mT: g width {gw:.3f} mT, total width {lw:.3f} mT")
    print(f"  line-centre dR/R {s/R_off:.4f}, device signal dI/I "
          f"{pair_fraction*s/R_off:.3e}")
print(f"Fraction of device current through pairs: {pair_fraction}")
print(f"Line-centre signal ratio 350 mT / 10 mT: {line_signal[1]/line_signal[0]:.4f}")
print(f"Exchange J/h: {exchange_MHz} MHz; dipolar at {distance_nm} nm: "
      f"{dipolar/(2*np.pi):.2f} MHz")
print(f"rms hyperfine difference: "
      f"{np.sqrt(2)*hyperfine*2*per_mT/(2*np.pi):.1f} MHz")
for B in fields:
    print(f"g-difference {g_a-g_b:.4f} at {B:.0f} mT: "
          f"{(g_a-g_b)*per_mT*B/(2*np.pi):.2f} MHz")
print(f"Mean sin^2 of local-field angle at 10 mT: {tilt:.4f}")
print("Distance to fully mixed limit, full static Hamiltonian (dR/G):")
for B in scan:
    print(f"  B = {B} mT: {available[B]:.4f} +- {error[B]:.4f}")
print(f"  ratio 350 mT / 10 mT: {available[350.0]/available[10.0]:.4f}")
print("OK")
```

Running it gives:

```
Rates rS, rT, d: 1.0, 0.01, 0.1 per us; T1 = 50.0 us
Temperature: 300.0 K
Mean loss rate m: 0.3575 per us; half difference u: 0.2475 per us
Loss rate antiparallel: 0.6050, parallel: 0.1100 per us
Relaxation rate w0: 0.0200, scale wc: 0.0931 per us
Off resonance, G = 1 per us: antiparallel pairs 0.928, parallel pairs 3.989
Pair number off resonance: 4.917, saturated: 2.797
Recombining fraction off resonance: 0.5083, saturated: 0.7203
Saturated signal dR/G: 0.2119
Saturated relative signal dR/R: 0.4169
Same dR/G without relaxation: 0.2575
Same dR/G with T1 = 10 us: 0.1241
Partner-exchange rate that halves dR: 0.2262 per us
Largest relative error, rate formula vs density matrix: 1.5e-03
B = 10 mT: resonance 0.280 GHz, polarization P = 2.239e-05
  fast partner-exchange limit dR/R: 1.137e-09
B = 350 mT: resonance 9.797 GHz, polarization P = 7.837e-04
  fast partner-exchange limit dR/R: 1.392e-06
Fast partner-exchange limit, ratio 350 mT / 10 mT: 1225.0
Thermal correction to exclusive-pair signal, 350 mT: 1.19e-06
Microwave field 0.05 mT: w1 = 8.79 rad/us, W = 97.3 per us
Power-broadened half-width: 0.0663 mT
Hyperfine spread: 0.5 mT rms; g spread: 0.001
B = 10 mT: g width 0.005 mT, total width 0.500 mT
  line-centre dR/R 0.0625, device signal dI/I 6.247e-05
B = 350 mT: g width 0.175 mT, total width 0.530 mT
  line-centre dR/R 0.0593, device signal dI/I 5.930e-05
Fraction of device current through pairs: 0.001
Line-centre signal ratio 350 mT / 10 mT: 0.9492
Exchange J/h: 1.0 MHz; dipolar at 3.0 nm: 1.92 MHz
rms hyperfine difference: 19.8 MHz
g-difference 0.0030 at 10 mT: 0.42 MHz
g-difference 0.0030 at 350 mT: 14.70 MHz
Mean sin^2 of local-field angle at 10 mT: 0.0098
Distance to fully mixed limit, full static Hamiltonian (dR/G):
  B = 0.0 mT: 0.0598 +- 0.0009
  B = 0.5 mT: 0.0664 +- 0.0010
  B = 2.0 mT: 0.1559 +- 0.0008
  B = 10.0 mT: 0.2145 +- 0.0004
  B = 350.0 mT: 0.2172 +- 0.0003
  ratio 350 mT / 10 mT: 1.0125
OK
```
